**Van Vleck versus average Hamiltonian for dipolar-coupled protons under magic-angle spinning**

For H(t) = Σ H_n exp(inωt) with period T, the one-period average Hamiltonian is H̄(t0) = exp(−S(ωt0)) H_eff exp(S(ωt0)), where H_eff = H0 + H2 + H3 + … is the Van Vleck effective Hamiltonian and S = S1 + S2 + … is the periodic anti-Hermitian generator with zero mean; c_n are the Fourier coefficients of the dipolar coupling and g fixes S1 = iΣ g D. The program asserts the Fourier coefficients against an FFT of the rotated vector, the Floquet propagator and spectrum against direct time integration, and the second and third Magnus terms, computed by quadrature, against the frame-change formulas. It extracts H_eff and S from integrated propagators and asserts the power of ω with which each truncation error falls between 400 and 800 kHz, as well as the invariance of H_eff under rotation about the rotor axis, the no-offset and collinear limits, the frame independence of the pair signal, and the gap at rotational resonance. For three model protons at 100 kHz, H_eff and H̄ share their levels while differing by 142 Hz and 116 Hz in norm at two rotor phases, and the second-order Magnus levels move by up to 50 Hz with the starting phase. For an isolated pair with 3000 Hz offset difference the splitting is 2991.335 Hz by integration, 2991.336 Hz from third-order Van Vleck theory and 3008.551 Hz from second-order Magnus theory for a period that starts at rotor phase zero. The Magnus value depends on the starting phase and runs from 3000.0 to 3019.0 Hz. The frame enters the transfer I1− → 2I1zI2− at ω⁻¹, single line intensities at ω⁻² and, at fixed evolution time, the total F+ signal at ω⁻⁴.

## Numerical check

```python
# Magic-angle spinning: Van Vleck effective Hamiltonian versus average Hamiltonian.
# H(t) = sum_n H_n exp(i n w t) (rad/ms, hbar=1), T = 2 pi/w, H_F = sum_n H_n F_n + w N.
# Under test: exp(S) H_F exp(-S) = Heff + w N with S periodic, anti-Hermitian, zero mean;
#   U(t,t0) = exp(-S(wt)) exp(-i Heff (t-t0)) exp(S(wt0)),
#   Hbar(t0) = exp(-S(wt0)) Heff exp(S(wt0)),  U(t0+T,t0) = exp(-i T Hbar(t0)),
# with Heff = H0 + H2 + H3 + ..., S = S1 + S2 + ... (index = number of factors of H).
# D_jk = 3 Ijz Ikz - Ij.Ik, Y_jk = Ijy Ikx - Ijx Iky, b dipolar constant, (beta, gamma)
# polar angles of a pair in the rotor frame, c_n Fourier coefficients of b P2(cos theta).
# Stroboscopic observables: "signal" F- detected with F+; "transfer" I1- -> 2 I1z I2-.
import numpy as np
from itertools import combinations
from scipy.constants import mu_0, hbar, physical_constants, angstrom
from scipy.integrate import solve_ivp
from scipy.linalg import expm, schur, eigh, eigvalsh, norm

TP = 2*np.pi
GAM = physical_constants['proton gyromag. ratio'][0]
THM = np.arccos(1/np.sqrt(3))
com = lambda a, b: a@b - b@a
dag = lambda a: a.conj().T
def Rz(a): return np.array([[np.cos(a), -np.sin(a), 0], [np.sin(a), np.cos(a), 0], [0, 0, 1]])
def Ry(a): return np.array([[np.cos(a), 0, np.sin(a)], [0, 1, 0], [-np.sin(a), 0, np.cos(a)]])

class Spins:
    def __init__(s, pos, off_khz):
        n = len(pos); s.d = 2**n; s.off = TP*np.array(off_khz, float)
        half = [np.array(m, complex)/2 for m in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
        s.x, s.y, s.z = [[np.kron(np.kron(np.eye(2**j), m), np.eye(2**(n-j-1))) for j in range(n)] for m in half]
        s.H0 = sum(o*z for o, z in zip(s.off, s.z))
        s.Fp = sum(s.x)+1j*sum(s.y)
        s.pairs = list(combinations(range(n), 2))
        vec = np.array([pos[k]-pos[j] for j, k in s.pairs]); s.r = np.linalg.norm(vec, axis=1)
        s.u = vec/s.r[:, None]
        s.b = -mu_0*GAM**2*hbar/(4*np.pi*(s.r*angstrom)**3)*1e-3
        s.D = np.array([2*s.z[j]@s.z[k]-s.x[j]@s.x[k]-s.y[j]@s.y[k] for j, k in s.pairs])
        s.Y = np.array([s.y[j]@s.x[k]-s.x[j]@s.y[k] for j, k in s.pairs])
        s.beta = np.arccos(s.u[:, 2]); s.gam = np.arctan2(s.u[:, 1], s.u[:, 0])
        c1 = s.b*np.sin(2*s.beta)*np.exp(1j*s.gam)/(2*np.sqrt(2))
        c2 = s.b*np.sin(s.beta)**2*np.exp(2j*s.gam)/4
        s.c = {1: c1, -1: c1.conj(), 2: c2, -2: c2.conj()}
        s.Hn = {m: np.tensordot(c, s.D, 1) for m, c in s.c.items()}; s.Hn[0] = s.H0
    def f(s, ph):  # coupling from the explicitly rotated internuclear vector
        ph = np.asarray(ph, float); out = []
        for b, u in zip(s.b, s.u):
            ct = np.sin(THM)*(u[0]*np.cos(ph)-u[1]*np.sin(ph)) + np.cos(THM)*u[2]
            out.append(b*(1.5*ct**2-0.5))
        return np.array(out)
    def H(s, ph): return s.H0 + np.tensordot(s.f(ph), s.D, 1)
    def g(s, w, ph):
        p = s.gam+ph
        return s.b/w*(np.sin(2*s.beta)*np.sin(p)/np.sqrt(2) + np.sin(s.beta)**2*np.sin(2*p)/4)
    def frame2(s, w, ph):
        return sum((s.off[j]-s.off[k])*gg*Y for (j, k), gg, Y in zip(s.pairs, s.g(w, ph), s.Y))

def propagate(s, w, t0, t1, nseg=16):
    rhs = lambda t, y: (-1j*s.H(w*t)@y.reshape(s.d, s.d)).ravel()
    ts = np.linspace(t0, t1, nseg+1); Us = [np.eye(s.d, dtype=complex)]
    for a, b in zip(ts[:-1], ts[1:]):
        y = solve_ivp(rhs, (a, b), Us[-1].ravel(), method='DOP853', rtol=1e-12, atol=1e-13).y[:, -1]
        Us.append(y.reshape(s.d, s.d))
    return Us
def generator(U):  # Hermitian G with U = exp(-iG), principal branch
    t, q = schur(U, output='complex'); return (q*(-np.angle(np.diag(t))))@dag(q)
def hbar_exact(s, w, ph): return generator(propagate(s, w, ph/w, (ph+TP)/w)[-1])*w/TP
def exact_frame(s, w, M=32):  # zero-mean S(t_j), Heff and Hbar(0) from integrated propagators
    T = TP/w; Us = propagate(s, w, 0, T, M); Hb = generator(Us[-1])/T
    P = [Us[j]@expm(1j*Hb*j*T/M) for j in range(M)]; W = np.eye(s.d, dtype=complex)
    for _ in range(60):
        S = [1j*generator(p@W) for p in P]; mean = sum(S)/M
        if norm(mean) < 1e-13: break
        W = W@expm(mean)
    assert norm(mean) < 1e-12
    return dag(W)@Hb@W, S, Hb
def series(s, w):
    H = s.Hn; nz = (-2, -1, 1, 2); zero = 0*s.H0
    S1 = {n: H[n]/(n*w) for n in nz}
    S2 = {n: com(H.get(n, zero), H[0])/(n*w)**2 + sum(com(H[m], H.get(n-m, zero))/(2*m*n*w*w)
          for m in nz if m != n) for n in (-4, -3, -2, -1, 1, 2, 3, 4)}
    H2 = sum(com(H[n], H[-n])/(n*w) for n in (1, 2))
    H3 = sum(com(H[-n], com(H[0], H[n]))/(2*n*n*w*w) for n in nz) + sum(
        com(H[-n], com(H.get(n-m, zero), H[m]))/(3*m*n*w*w) for n in nz for m in nz if m != n)
    return S1, S2, H2, H3
at = lambda S, ph: sum(a*np.exp(1j*n*ph) for n, a in S.items())
def magnus(s, w, ph):  # second and third Magnus terms by nested Gauss-Legendre quadrature
    x, q = np.polynomial.legendre.leggauss(40); x = (x+1)/2; q = q/2
    F = lambda p: np.concatenate([np.ones((1,)+p.shape), s.f(ph+p)])
    O = [s.H0]+list(s.D); p1 = TP*x; p2 = p1[:, None]*x; p3 = p2[:, :, None]*x
    w12 = (TP*q*p1)[:, None]*q; f1, f2 = F(p1), F(p2); g3 = (F(p3)@q)*p2
    I2 = np.einsum('ai,bij,ij->ab', f1, f2, w12); I3 = np.einsum('ai,bij,cij,ij->abc', f1, f2, g3, w12)
    k = range(len(O))
    M2 = sum(I2[a, b]*com(O[a], O[b]) for a in k for b in k)*(-0.5j/(TP*w))
    M3 = sum(I3[a, b, c]*(com(O[a], com(O[b], O[c]))+com(O[c], com(O[b], O[a])))
             for a in k for b in k for c in k)*(-1/(6*TP*w*w))
    return M2, M3
NF = 14
def floquet(s, comp, w):
    zero = 0*s.H0; r = range(-NF, NF+1)
    return np.block([[comp.get(m-n, zero)+(n*w*np.eye(s.d) if m == n else 0) for n in r] for m in r])
blk = lambda A, n, d: A[(n+NF)*d:(n+NF+1)*d, NF*d:(NF+1)*d]

euler = np.array([30., 50., 20.]); al, be, ga = np.radians(euler); R = Rz(ga)@Ry(be)@Rz(al)
leg = 2.0; pos = np.array([[0, 0, 0], [leg, 0, 0], [0, leg, 0]])@R.T; off = [-2., 1., 3.]
sp = Spins(pos, off); nu = 100.; w = TP*nu; T = 1/nu; d = sp.d; H0 = sp.H0; quarter = np.pi/2

ft = np.fft.fft(sp.f(TP*np.arange(16)/16), axis=1)/16
for n in range(-7, 8): assert np.allclose(ft[:, n], sp.c.get(n, 0), atol=1e-11)
HF = floquet(sp, sp.Hn, w); ev, vec = eigh(HF); t0, t1 = 0.3*T, 1.7*T
G = (vec*np.exp(-1j*ev*(t1-t0)))@dag(vec)
UF = sum(np.exp(1j*n*w*t1)*blk(G, n, d) for n in range(-NF, NF+1))
err_UF = norm(UF-propagate(sp, w, t0, t1)[-1]); assert err_UF < 1e-9
assert norm(com(sp.D[0], sp.D[1])-2j*(sp.z[2]@sp.Y[0]-sp.z[1]@sp.Y[1]-0.5*sp.z[0]@sp.Y[2])) < 1e-13

times = 0.01*np.arange(1, 21)  # ms, whole rotor periods at every rate used
def trace(Us, det, rho): return np.array([np.trace(det@U@rho@dag(U))/np.trace(det@dag(det)) for U in Us])
evolve = lambda A: [expm(-1j*A*t) for t in times]
idx = np.where(abs(np.diag(sum(sp.z)).real-0.5) < 1e-9)[0]
def intensities(A):  # lines from the M=+1/2 eigenstates to the all-alpha state
    return abs(sp.Fp[0, idx]@eigh(A[np.ix_(idx, idx)])[1])**2
Qdet = 2*sp.z[0]@(sp.x[1]+1j*sp.y[1]); Qrho = sp.x[0]-1j*sp.y[0]
def analyse(nu_):
    w_ = TP*nu_; He, Sx, Hb = exact_frame(sp, w_); S1, S2, H2, H3 = series(sp, w_); e = {}
    e['Heff order 1'] = norm(He-H0); e['Heff order 2'] = norm(He-H0-H2); e['Heff order 3'] = norm(He-H0-H2-H3)
    e['S order 1'] = norm(Sx[8]-at(S1, quarter)); Sq = at(S1, quarter)+at(S2, quarter)
    e['S order 2'] = norm(Sx[8]-Sq); Hq = hbar_exact(sp, w_, quarter)
    assert norm(Hq-expm(-Sx[8])@He@expm(Sx[8])) < 1e-7
    e['Hbar from frame change'] = norm(Hq-expm(-Sq)@(H0+H2+H3)@expm(Sq))
    E = expm(floquet(sp, {n: S1.get(n, 0)+S2[n] for n in S2}, 0.0)); A = E@floquet(sp, sp.Hn, w_)@dag(E)
    e['Floquet off-diagonal'] = np.sqrt(sum(norm(blk(A, n, d))**2 for n in range(-8, 9) if n))
    e['Floquet diagonal'] = norm(blk(A, 0, d)-H0-H2-H3)
    lev = np.array([eigvalsh(H0+H2+sp.frame2(w_, p)) for p in TP*np.arange(24)/24])
    e['Magnus-2 spread'] = np.ptp(lev, axis=0).max()
    e['line intensity change'] = abs(intensities(Hb)-intensities(He)).max()
    E0 = expm(at(S1, 0)+at(S2, 0)); Ux, Un = evolve(Hb), evolve(He)
    Uf = [dag(E0)@U@E0 for U in evolve(H0+H2+H3)]
    for name, det, rho in (('signal', sp.Fp, dag(sp.Fp)), ('transfer', Qdet, Qrho)):
        ex = trace(Ux, det, rho); e[name+' size'] = abs(ex).max()
        e[name+' no frame'] = abs(ex-trace(Un, det, rho)).max()
        e[name+' framed'] = abs(ex-trace(Uf, det, rho)).max()
    closed = -0.5j*sp.g(w_, 0.0)[0]*(np.exp(1j*sp.off[1]*times)-np.exp(1j*sp.off[0]*times))
    e['transfer closed form'] = abs(ex-closed).max()
    return e, He, Hb, Hq
(e1, He, Hb0, Hbq), e4, e8 = analyse(nu), analyse(400.)[0], analyse(800.)[0]
want = {'Heff order 1': 1, 'Heff order 2': 2, 'Heff order 3': 3, 'S order 1': 2, 'S order 2': 3,
        'Hbar from frame change': 3, 'Floquet off-diagonal': 2, 'Floquet diagonal': 3,
        'Magnus-2 spread': 2, 'line intensity change': 2, 'signal no frame': 4, 'signal framed': 4,
        'transfer no frame': 1, 'transfer closed form': 2, 'transfer framed': 3}
slope = {k: np.log2(e4[k]/e8[k]) for k in want}
for k in want: assert abs(slope[k]-want[k]) < 0.25, (k, slope[k], e4[k], e8[k])
assert e4['transfer framed'] < 0.05*e4['transfer no frame']
assert np.allclose(ev[abs(ev) < w/2], eigvalsh(He), atol=1e-7) and np.allclose(eigvalsh(Hbq), eigvalsh(Hb0), atol=1e-7)

S1, S2, H2, H3 = series(sp, w); Mag = {}
for ph in (0.0, quarter, 2.2):
    Mag[ph] = M2, M3 = magnus(sp, w, ph); a, b = at(S1, ph), at(S2, ph)
    assert norm(M2-H2+com(a, H0)) < 1e-10 and norm(M2-H2-sp.frame2(w, ph)) < 1e-10
    assert norm(M3-(H3-com(a, H2)-com(b, H0)+0.5*com(a, com(a, H0)))) < 1e-10
assert norm(sum(magnus(sp, w, TP*j/6)[0] for j in range(6))/6-H2) < 1e-10
He_r, _, Hb_r = exact_frame(Spins(pos@Rz(1.0).T, off), w)  # crystallite turned about rotor axis
assert norm(He_r-He) < 1e-7 and norm(Hb_r-Hb0) > 1e-2
noshift = Spins(pos, [0, 0, 0]); M2, M3 = magnus(noshift, w, 0.0); s1, _, h2, h3 = series(noshift, w)
assert norm(M2-h2) < 1e-10 and norm(M3-h3+com(at(s1, 0), h2)) < 1e-10 and norm(M3-h3) > 1e-3
d3_noshift = norm(M3-h3, 2)
line = np.outer([0, leg, 2*leg], sp.u[0]); ln = Spins(line, off); Ml = magnus(ln, w, 0.0)[0]
assert norm(Ml-ln.frame2(w, 0.0)) < 1e-10 and norm(Ml) > 0.1 and norm(series(ln, w)[2]) < 1e-11
assert norm(propagate(Spins(line, [0, 0, 0]), w, 0.2*T, 1.2*T)[-1]-np.eye(8)) < 1e-9
ops = [sp.z[0]@sp.Y[2], sp.z[1]@sp.Y[1], sp.z[2]@sp.Y[0]]
k2 = [np.trace(o@H2).real/np.trace(o@o).real for o in ops]
assert norm(sum(k*o for k, o in zip(k2, ops))-M2) < 1e-10
nint = np.mean([norm(sp.H(p), 2) for p in TP*np.arange(400)/400])*T; assert nint < np.pi

pr = Spins(pos[:2], off[:2]); zq = np.ix_([1, 2], [1, 2]); dl = abs(pr.off[0]-pr.off[1])
red = sum(abs(pr.c[n][0])**2/(n*w)**2 for n in (1, 2)); g0 = pr.g(w, 0.0)[0]
split = lambda A: np.ptp(eigvalsh(A[zq]))
sx, sm = split(hbar_exact(pr, w, 0.0)), split(pr.H0+magnus(pr, w, 0.0)[0])
assert abs(sx-dl*(1-red)) < 0.03*dl*red and abs(sm-dl*np.hypot(1, g0)) < 1e-10 and sm > dl > sx
He_p, _, Hb_p = exact_frame(pr, w)
pair_sig = abs(trace(evolve(Hb_p), pr.Fp, dag(pr.Fp))-trace(evolve(He_p), pr.Fp, dag(pr.Fp))).max()
assert pair_sig < 1e-10 and norm(Hb_p-He_p) > 0.1
rr = Spins(pos[:2], [nu/2, -nu/2]); lam = np.linalg.eigvals(propagate(rr, w, 0, T)[-1][zq])
gap = abs(np.angle(lam[0]/lam[1]))/T; gap_s = abs(split(rr.H0+series(rr, w)[3])-w)
assert abs(gap/abs(rr.c[1][0])-1) < 0.03 and gap > 5*gap_s

fmt = lambda v, p: ' '.join(f'{x:.{p}f}' for x in v)
hz = 1e3/TP
levels = lambda A: eigvalsh(A[np.ix_(idx, idx)])*hz
print(f'proton gamma = {GAM:.6e} rad/s/T; magic angle = {np.degrees(THM):.4f} deg')
print(f'spinning = {nu:.0f} kHz; period = {T*1e3:.1f} us; offsets = {fmt(off, 1)} kHz')
print(f'Euler angles = {fmt(euler, 0)} deg; pair order 12 13 23')
print('r =', fmt(sp.r, 4), 'A'); print('b/2pi =', fmt(sp.b/TP, 4), 'kHz')
print('beta =', fmt(np.degrees(sp.beta), 3), 'deg'); print('gamma =', fmt(np.degrees(sp.gam), 3), 'deg')
for n in (1, 2): print(f'c{n}/2pi =', ' '.join(f'{complex(c):.4f}' for c in sp.c[n]/TP), 'kHz')
print(f'integral of ||H|| over period = {nint:.4f} rad')
print(f'Floquet (|n|<={NF}) vs integrated propagator error = {err_UF:.1e}')
print('spectral norms H0 H2 H3 =', fmt([norm(A, 2)*hz for A in (H0, H2, H3)], 3), 'Hz')
print('H2 on I1zY23 I2zY13 I3zY12 =', fmt(np.array(k2)*hz, 3), 'Hz')
for ph in (0.0, quarter):
    tag = f'wt0={np.degrees(ph):.0f} deg:'; Hx = Hb0 if ph == 0 else Hbq
    print(tag, 'g =', fmt(sp.g(w, ph), 5), '; ||S1|| ||S2|| =', fmt([norm(at(S, ph), 2) for S in (S1, S2)], 5))
    print(tag, 'frame term on Y12 Y13 Y23 =', fmt([(sp.off[j]-sp.off[k])*x*hz for (j, k), x in zip(sp.pairs, sp.g(w, ph))], 3), 'Hz')
    print(tag, f'||Hbar-Heff|| = {norm(Hx-He, 2)*hz:.3f} Hz; ||frame term|| = {norm(sp.frame2(w, ph), 2)*hz:.3f} Hz')
print('M=+1/2 levels (Hz):')
for name, A in (('H0', H0), ('H0+H2', H0+H2), ('H0+H2+H3', H0+H2+H3), ('Heff integrated', He),
                ('Hbar integrated 0 deg', Hb0), ('Hbar integrated 90 deg', Hbq),
                ('Magnus-2 0 deg', H0+Mag[0.0][0]), ('Magnus-2 90 deg', H0+Mag[quarter][0]),
                ('Magnus-3 0 deg', H0+sum(Mag[0.0])), ('Magnus-3 90 deg', H0+sum(Mag[quarter]))):
    print(' ', name, fmt(levels(A), 3))
for name, A in (('Heff', He), ('Hbar 0 deg', Hb0), ('Hbar 90 deg', Hbq)):
    print('intensities M=1/2 -> 3/2,', name, fmt(intensities(A), 5))
print('Frobenius error of Heff, orders 1 2 3 =', fmt([e1[f'Heff order {k}']*hz for k in (1, 2, 3)], 3), 'Hz')
print(f"Hbar(90 deg) from series frame change, error = {e1['Hbar from frame change']*hz:.3f} Hz")
print(f"Magnus-2 level spread over t0 = {e1['Magnus-2 spread']*hz:.3f} Hz")
for rate, e in ((nu, e1), (400., e4)):
    print(f"{rate:.0f} kHz, to {times[-1]:.1f} ms, F+ signal error: no frame {e['signal no frame']:.2e}, framed {e['signal framed']:.2e}")
    print(f"{rate:.0f} kHz, transfer size {e['transfer size']:.2e}; error: no frame {e['transfer no frame']:.2e},"
          f" closed form {e['transfer closed form']:.2e}, framed {e['transfer framed']:.2e}")
print('error exponents p (error ~ w^-p, 400 vs 800 kHz):')
keys = list(want)
for j in range(0, len(keys), 2): print('  '+'; '.join(f'{k}: {slope[k]:.3f}' for k in keys[j:j+2]))
print(f'no offsets: ||Hbar3-H3|| = {d3_noshift*hz:.3f} Hz')
print(f'collinear spins: ||Hbar2|| = {norm(Ml, 2)*hz:.3f} Hz')
print(f'pair 12: |Delta| = {dl*hz:.3f} Hz; sum |c_n|^2/(n w)^2 = {red:.6f}; g = {g0:.5f}')
print(f'pair splitting: integrated {sx*hz:.3f}, Van Vleck {dl*(1-red)*hz:.3f}, Magnus-2 {sm*hz:.3f} Hz')
print(f'pair: ||Hbar-Heff|| = {norm(Hb_p-He_p, 2)*hz:.3f} Hz; F+ signal change = {pair_sig:.1e}')
print(f'Delta=w gap: integrated {gap/TP:.4f}, |c1| {abs(rr.c[1][0])/TP:.4f}, series {gap_s/TP:.4f} kHz')
print('OK')
```

Running it gives:

```
proton gamma = 2.675222e+08 rad/s/T; magic angle = 54.7356 deg
spinning = 100 kHz; period = 10.0 us; offsets = -2.0 1.0 3.0 kHz
Euler angles = 30 50 20 deg; pair order 12 13 23
r = 2.0000 2.0000 2.8284 A
b/2pi = -15.0150 -15.0150 -5.3086 kHz
beta = 131.561 67.479 42.274 deg
gamma = 61.930 130.361 177.371 deg
c1/2pi = 2.4800+4.6505j 2.4327-2.8624j 1.8664-0.0857j kHz
c2/2pi = 1.1710-1.7452j 0.5165+3.1611j -0.5980+0.0550j kHz
integral of ||H|| over period = 0.6996 rad
Floquet (|n|<=14) vs integrated propagator error = 2.3e-13
spectral norms H0 H2 H3 = 3000.000 294.204 15.366 Hz
H2 on I1zY23 I2zY13 I3zY12 = 941.214 588.319 -391.008 Hz
wt0=0 deg: g = 0.07556 -0.02564 -0.00116 ; ||S1|| ||S2|| = 0.07799 0.00203
wt0=0 deg: frame term on Y12 Y13 Y23 = -226.672 128.183 2.327 Hz
wt0=0 deg: ||Hbar-Heff|| = 142.392 Hz; ||frame term|| = 130.208 Hz
wt0=90 deg: g = 0.06705 0.01704 0.03678 ; ||S1|| ||S2|| = 0.07340 0.00290
wt0=90 deg: frame term on Y12 Y13 Y23 = -201.155 -85.213 -73.556 Hz
wt0=90 deg: ||Hbar-Heff|| = 116.405 Hz; ||frame term|| = 115.255 Hz
M=+1/2 levels (Hz):
  H0 -2000.000 0.000 3000.000
  H0+H2 -2031.582 24.058 3007.525
  H0+H2+H3 -2027.526 30.779 2996.747
  Heff integrated -2027.210 30.501 2996.710
  Hbar integrated 0 deg -2027.210 30.501 2996.710
  Hbar integrated 90 deg -2027.210 30.501 2996.710
  Magnus-2 0 deg -2036.470 12.770 3023.700
  Magnus-2 90 deg -2021.752 6.491 3015.261
  Magnus-3 0 deg -2028.298 31.194 2997.104
  Magnus-3 90 deg -2027.738 30.847 2996.891
intensities M=1/2 -> 3/2, Heff 1.01872 0.98071 1.00057
intensities M=1/2 -> 3/2, Hbar 0 deg 1.05929 0.94677 0.99394
intensities M=1/2 -> 3/2, Hbar 90 deg 1.03083 0.97444 0.99473
Frobenius error of Heff, orders 1 2 3 = 586.055 23.238 2.839 Hz
Hbar(90 deg) from series frame change, error = 3.084 Hz
Magnus-2 level spread over t0 = 49.561 Hz
100 kHz, to 0.2 ms, F+ signal error: no frame 3.35e-04, framed 2.39e-04
100 kHz, transfer size 7.48e-02; error: no frame 7.47e-02, closed form 3.23e-03, framed 1.36e-04
400 kHz, to 0.2 ms, F+ signal error: no frame 1.40e-06, framed 9.62e-07
400 kHz, transfer size 1.89e-02; error: no frame 1.89e-02, closed form 1.54e-04, framed 2.30e-06
error exponents p (error ~ w^-p, 400 vs 800 kHz):
  Heff order 1: 1.000; Heff order 2: 2.000
  Heff order 3: 3.000; S order 1: 2.000
  S order 2: 3.000; Hbar from frame change: 3.000
  Floquet off-diagonal: 2.000; Floquet diagonal: 3.000
  Magnus-2 spread: 1.999; line intensity change: 1.997
  signal no frame: 3.995; signal framed: 3.998
  transfer no frame: 1.001; transfer closed form: 2.062
  transfer framed: 3.002
no offsets: ||Hbar3-H3|| = 38.443 Hz
collinear spins: ||Hbar2|| = 138.244 Hz
pair 12: |Delta| = 3000.000 Hz; sum |c_n|^2/(n w)^2 = 0.002888; g = 0.07556
pair splitting: integrated 2991.335, Van Vleck 2991.336, Magnus-2 3008.551 Hz
pair: ||Hbar-Heff|| = 113.128 Hz; F+ signal change = 3.1e-16
Delta=w gap: integrated 5.2695, |c1| 5.2704, series 0.2888 kHz
OK
```
